**Powder EPR absorption of an axial Kramers doublet**

For $H=\mu_B\mathbf B\cdot g\cdot\mathbf S$ with $g=\mathrm{diag}(g_\perp,g_\perp,g_\parallel)$, the effective factor is $g(\theta)=(g_\parallel^2\cos^2\theta+g_\perp^2\sin^2\theta)^{1/2}$, and the field-swept powder absorption is $A(B)=g_\perp^2(g^2+g_\parallel^2)/\big(2\sqrt{D|g^2-g_\perp^2|}\big)$, where $g=B_0/B$, $B_0=h\nu/\mu_B$ and $D=|g_\parallel^2-g_\perp^2|$. It has a step $g_\perp^2g_\parallel^2/D$ at $B_\parallel=B_0/g_\parallel$ and diverges as $C|B-B_\perp|^{-1/2}$ at $B_\perp=B_0/g_\perp$; $P(g)$ and $S(B)$ are the orientation densities in $g$ and in field, and $g_1$ is the part of the drive normal to the spin axis. The program asserts $g(\theta)$ and $g_1^2$ against diagonalisation, the Rabi frequency against time propagation, $S(B)$ with its step and exponent against random directions and root finding, and $A(B)$ against an orientation sum of lines narrow in frequency, which tests the $1/g$ factor. It also asserts the leading Gaussian-broadened edge features, doing all this for the Ce³⁺ $M_J=\pm\tfrac12$ doublet of the pure $j=\tfrac52$ multiplet and for a model doublet with $g_\parallel=4$, $g_\perp=2$. Further assertions cover the $g$ values against the Landé factor, the $1/\Delta^2$ scaling of the six-level correction with the gap $\Delta$, and the flat density and zero intensity of the $g_\perp=0$ doublet. At 9.5 GHz the output gives $g_\parallel=0.85681$, $g_\perp=2.57043$, $B_\perp=264.062$ mT, $B_\parallel=792.185$ mT, a step of $0.82589$ and $C=44.7357$ mT$^{1/2}$. For a Gaussian width $\sigma=2$ mT the derivative crosses zero at $265.576$ mT, against the leading estimate $B_\perp+0.7650\,\sigma=265.592$ mT.

## Program and output

```python
# Axial Kramers doublet H = muB B.g.S, g = diag(gp, gp, gz): gz = g_parallel, gp = g_perp.
# Under test, with u = cos(theta), B0 = h nu/muB, D = |gz^2-gp^2|, g = B0/B:
#   g(theta) = sqrt(gz^2 u^2 + gp^2 (1-u^2)); averaged drive <g1^2> = gp^2 (g^2+gz^2)/(2 g^2)
#   orientation densities P(g) = g/sqrt(D |g^2-gp^2|), S(B) = P g/B
#   absorption A(B) = int du <g1^2> h nu delta(h nu - g muB B) = gp^2 (g^2+gz^2)/(2 sqrt(D|g^2-gp^2|))
#   step gp^2 gz^2/D at Bz = B0/gz, divergence C |B-Bp|^(-1/2) at Bp = B0/gp.
# M[a] = 2x2 matrices of (L + ge S)_a in the doublet. Fields in mT, frequencies in GHz.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.linalg import expm

ge = abs(pc['electron g factor'][0])
mub = pc['Bohr magneton in Hz/T'][0] * 1e-12  # GHz per mT
nu, Dcf = 9.5, 1500.0
B0 = nu / mub
rng = np.random.default_rng(7)

def angmom(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    return np.array([(up + up.T)/2, (up - up.T)/2j, np.diag(m).astype(complex)])

def g_eff(u, gz, gp): return np.sqrt(gz**2*u**2 + gp**2*(1 - u**2))
def g1sq(g, gz, gp): return gp**2*(g**2 + gz**2)/(2*g**2)
def P_g(g, gz, gp): return g/np.sqrt(abs(gz**2 - gp**2)*abs(g**2 - gp**2))
def S_B(B, gz, gp): return P_g(B0/B, gz, gp)*(B0/B)/B
def A_B(B, gz, gp):
    g = B0/B
    return gp**2*(g**2 + gz**2)/(2*np.sqrt(abs(gz**2 - gp**2)*abs(g**2 - gp**2)))
def gauss(x, s): return np.exp(-x**2/(2*s**2))/(s*np.sqrt(2*np.pi))
def dot(vec, M): return np.einsum('...a,aij->...ij', vec, M)
def exact(M, n, drives):
    # splitting and 4|<+|e.M|->|^2 from diagonalisation
    w, v = np.linalg.eigh(dot(n, M))
    el = [4*abs(np.einsum('ni,nij,nj->n', v[:, :, 1].conj(), dot(e, M), v[:, :, 0]))**2 for e in drives]
    return w[:, 1] - w[:, 0], el

# symbolic square of the Zeeman matrix
bx, by, bz, sz, sq = sp.symbols('bx by bz gz gp', real=True)
Hs = sp.Matrix([[sz*bz, sq*(bx - sp.I*by)], [sq*(bx + sp.I*by), -sz*bz]])/2
assert (Hs*Hs - sp.eye(2)*(sq**2*(bx**2 + by**2) + sz**2*bz**2)/4).expand() == sp.zeros(2, 2)

# Ce3+ : f electron, lowest spin-orbit multiplet, axial term Dcf Jz^2
spin = angmom(0.5)
L = [np.kron(a, np.eye(2)) for a in angmom(3)]
S = [np.kron(np.eye(7), a) for a in spin]
wls, vls = np.linalg.eigh(sum(L[a] @ S[a] for a in range(3)))
assert np.allclose(wls[:6], -2) and np.allclose(wls[6:], 1.5)
V = vls[:, :6]
M6 = np.array([V.conj().T @ (L[a] + ge*S[a]) @ V for a in range(3)])
Jz = V.conj().T @ (L[2] + S[2]) @ V
wcf, vcf = np.linalg.eigh(Jz @ Jz)
def doublet(k):
    W = vcf[:, k:k + 2]
    M = np.array([W.conj().T @ m @ W for m in M6])
    assert max(abs(np.trace(m)) for m in M) < 1e-12
    G = 2*np.einsum('aij,bji->ab', M, M).real
    assert np.allclose(G, np.diag([G[0, 0], G[0, 0], G[2, 2]]), atol=1e-12)
    return M, np.sqrt(G[2, 2]), np.sqrt(abs(G[0, 0]))
Mce, gz_ce, gp_ce = doublet(0)
Mis, gz_is, gp_is = doublet(4)
J, Lq, Sq = 2.5, 3, 0.5
gJ = ((J*(J+1) + Lq*(Lq+1) - Sq*(Sq+1)) + ge*(J*(J+1) - Lq*(Lq+1) + Sq*(Sq+1)))/(2*J*(J+1))
assert abs(gz_ce - gJ) < 1e-12 and abs(gp_ce - 3*gJ) < 1e-12
assert abs(gz_is - 5*gJ) < 1e-12 and gp_is < 1e-12

def six_level_error(u, D):
    n = np.array([np.sqrt(1 - u*u), 0, u])
    w = np.linalg.eigvalsh(D*Jz @ Jz + mub*B0/g_eff(u, gz_ce, gp_ce)*dot(n, M6))
    return (w[1] - w[0])/nu - 1
for u in (0.0, 0.5):
    e1, e2 = six_level_error(u, Dcf), six_level_error(u, 2*Dcf)
    assert abs(e1) < 2e-5 and abs(e1/e2 - 4) < 0.02

# maximum of the normal density convolved with x^(-1/2), using x = t^2
ystar = brentq(lambda y: quad(lambda t: 2*(t*t - y)*gauss(t*t - y, 1), 0, 5)[0], 0.1, 2)
K = quad(lambda t: 2*gauss(t*t - ystar, 1), 0, 5)[0]

nr = rng.normal(size=(200000, 3)); nr /= np.linalg.norm(nr, axis=1)[:, None]
er = np.cross(nr, rng.normal(size=nr.shape)); er /= np.linalg.norm(er, axis=1)[:, None]

def run_tests(M, gz, gp):
    D, Bz, Bp = abs(gz**2 - gp**2), B0/gz, B0/gp
    s = np.sign(Bz - Bp)
    step, CS = gp**2*gz**2/D, gp/np.sqrt(2*D*Bp)
    C = (gp**2 + gz**2)*Bp*CS/2
    fields = [Bp + f*(Bz - Bp) for f in (0.1, 0.3, 0.6, 0.9)]
    cum = lambda B: quad(lambda t: 2*t*S_B(Bp + s*t*t, gz, gp), 0, np.sqrt(abs(B - Bp)))[0]
    assert abs(cum(Bz) - 1) < 1e-7
    # random directions in space: range and cumulative density (statistical error 1e-3)
    split, _ = exact(M, nr, [])
    assert np.max(abs(split - g_eff(nr[:, 2], gz, gp))) < 1e-12
    Br = B0/split
    assert Br.min() > min(Bz, Bp) - 1e-9 and Br.max() < max(Bz, Bp) + 1e-9
    for B in fields:
        assert abs(np.mean(s*(Br - B) < 0) - cum(B)) < 5e-3
    # inversion of the diagonalised resonance field
    def u_of(B):
        def f(u):
            w = np.linalg.eigvalsh(dot(np.array([np.sqrt(1 - u*u), 0, u]), M))
            return B0/(w[1] - w[0]) - B
        return brentq(f, 0, 1, xtol=1e-15)
    for B in fields:
        assert abs(abs(u_of(B + 1e-3) - u_of(B - 1e-3))/2e-3/S_B(B, gz, gp) - 1) < 1e-5
    assert abs((1 - u_of(Bz - s*1e-3))/1e-3/(gz**2/(Bz*D)) - 1) < 1e-4
    ua, ub = u_of(Bp + s*1e-4), u_of(Bp + s*1e-3)
    expo = np.log10(ub/ua) - 1
    assert abs(expo + 0.5) < 1e-4 and abs(ua/(2*CS*1e-2) - 1) < 1e-4
    # grid in u: drive matrix elements
    N = 40000
    u = (np.arange(N) + 0.5)/N; st = np.sqrt(1 - u*u); ph = rng.uniform(0, 2*np.pi, N)
    n = np.c_[st*np.cos(ph), st*np.sin(ph), u]
    ea = np.c_[u*np.cos(ph), u*np.sin(ph), -st]
    eb = np.c_[-np.sin(ph), np.cos(ph), 0*u]
    ang = 0.3 + np.arange(6)*np.pi/6
    split, el = exact(M, n, [ea, eb] + [np.cos(a)*ea + np.sin(a)*eb for a in ang])
    g = g_eff(u, gz, gp); avg = np.mean(el[2:], axis=0)
    assert np.allclose(el[0], (gp*gz/g)**2, rtol=1e-10) and np.allclose(el[1], gp**2, rtol=1e-10)
    assert np.allclose(avg, g1sq(g, gz, gp), rtol=1e-10)
    # Rabi frequency from one-period propagation at resonance
    eps = 1e-3
    for k in (N//5, N//2, 9*N//10):
        T = 2*np.pi/g[k]; dt = T/400; U = np.eye(2)
        for i in range(400):
            U = expm(-1j*dt*(dot(n[k], M) + eps*np.cos(g[k]*(i + 0.5)*dt)*dot(ea[k], M))) @ U
        rabi = np.ptp(np.angle(-np.linalg.eigvals(U)))/T
        assert abs(rabi/(eps*gp*gz/g[k]/2) - 1) < 1e-3
    # fixed frequency, narrow line in frequency: no 1/g factor is put in by hand
    ratio = []
    for B in fields:
        num = np.mean(avg*nu*gauss(nu - split*mub*B, 0.01))
        assert abs(num/A_B(B, gz, gp) - 1) < 1e-3
        ratio.append(num/(g1sq(B0/B, gz, gp)*S_B(B, gz, gp)))
    assert abs(ratio[-1]/ratio[0] - fields[-1]/fields[0]) < 5e-3
    # Gaussian broadening in field; leading forms have relative corrections of order sigma/range
    Bg, wt = B0/split, avg*B0/split
    for sig in (1.0, 2.0):
        der = lambda B: np.mean(-wt*(B - Bg)/sig**2*gauss(B - Bg, sig))
        Bx = brentq(der, Bp, Bp + 3*s*sig)
        top = np.mean(wt*gauss(Bx - Bg, sig))
        Bm = minimize_scalar(lambda B: s*der(B), bounds=(Bz - sig, Bz + sig), method='bounded').x
        assert abs(s*(Bx - Bp)/sig - ystar) < 0.02 and abs(top/(K*C/np.sqrt(sig)) - 1) < 0.015
        assert abs(Bm - Bz) < 0.02*sig and abs(der(Bm)/(-s*step*gauss(0, sig)) - 1) < 0.015
    return dict(D=D, Bz=Bz, Bp=Bp, s=s, step=step, CS=CS, C=C, expo=expo, sig=sig,
                Bx=Bx, top=top, Bm=Bm, dm=der(Bm))

run_tests(np.array([2*spin[0], 2*spin[1], 4*spin[2]]), 4.0, 2.0)
r = run_tests(Mce, gz_ce, gp_ce)

# spin axis tilt from the upper eigenvector
th = np.radians(60.0); u0 = np.cos(th); gz, gp = gz_ce, gp_ce
vu = np.linalg.eigh(gp*np.sin(th)*spin[0] + gz*u0*spin[2])[1][:, 1]
tilt = np.arctan2((vu.conj() @ spin[0] @ vu).real, (vu.conj() @ spin[2] @ vu).real)
assert abs(np.tan(tilt) - gp/gz*np.tan(th)) < 1e-10
# gp = 0 doublet: flat P(g), no intensity
split, el = exact(Mis, nr, [er])
assert el[0].max() < 1e-12
for x in (0.05, 0.3, 0.7):
    assert abs(np.mean(split < x*gz_is) - x) < 5e-3

g0 = g_eff(u0, gz, gp); Bq = B0/g0
print(f"g_e = {ge:.6f}; muB/h = {mub:.7f} GHz/mT")
print(f"nu = {nu} GHz; B0 = h nu/muB = {B0:.3f} mT")
print(f"D_cf/h = {Dcf:.0f} GHz; gap to next doublet = {Dcf*(wcf[2]-wcf[0]):.0f} GHz")
print(f"g_J = {gJ:.5f}")
print(f"MJ=+-1/2: g_par = {gz:.5f}, g_perp = {gp:.5f}")
print(f"MJ=+-5/2: g_par = {gz_is:.5f}, g_perp = {gp_is:.5f}, flat P = {1/gz_is:.5f}")
print(f"g_par^2 = {gz**2:.5f}, g_perp^2 = {gp**2:.5f}, D = {r['D']:.5f}")
print(f"six-level rel. error of splitting, 60 deg = {six_level_error(0.5, Dcf):.2e}")
print(f"six-level rel. error of splitting, 90 deg = {six_level_error(0.0, Dcf):.2e}")
print(f"B_perp = {r['Bp']:.3f} mT; B_par = {r['Bz']:.3f} mT")
print(f"theta = 60 deg: g^2 = {g0**2:.5f}, g = {g0:.5f}, B_res = {Bq:.3f} mT")
print(f"theta = 60 deg: spin axis tilt = {np.degrees(tilt):.3f} deg")
print(f"theta = 60 deg: g1^2 in plane = {(gp*gz/g0)**2:.5f}, normal = {gp**2:.5f}")
print(f"theta = 60 deg: <g1^2> = {g1sq(g0, gz, gp):.5f}, P = {P_g(g0, gz, gp):.5f}")
print(f"theta = 60 deg: S = {S_B(Bq, gz, gp):.6f} 1/mT, A = {A_B(Bq, gz, gp):.5f}")
print(f"half of the crystallites lie within {Bq - r['Bp']:.2f} mT of B_perp")
print(f"<g1^2> at g_par = {g1sq(gz, gz, gp):.5f}, at g_perp = {g1sq(gp, gz, gp):.5f}")
for B in (270.0, 300.0, 400.0, 600.0, 790.0):
    print(f"B = {B:.0f} mT: g = {B0/B:.4f}, S = {S_B(B, gz, gp):.6f} 1/mT, A = {A_B(B, gz, gp):.4f}")
print(f"step: P(g_par) = {gz/r['D']:.5f}, S(B_par) = {gz**2/(r['Bz']*r['D']):.4e} 1/mT")
print(f"step: A(B_par) = {r['step']:.5f}")
print(f"C_S = {r['CS']:.5f} mT^-1/2; C = {r['C']:.4f} mT^1/2")
print(f"numerical exponent of the density at B_perp = {r['expo']:.5f}")
print(f"y* = {ystar:.4f}; K = {K:.4f}; sigma = {r['sig']:.1f} mT")
print(f"zero crossing: numerical {r['Bx']:.3f} mT, leading {r['Bp'] + r['s']*ystar*r['sig']:.3f} mT")
print(f"maximum of A: numerical {r['top']:.3f}, leading {K*r['C']/np.sqrt(r['sig']):.3f}")
print(f"parallel feature at {r['Bm']:.3f} mT")
print(f"dA/dB there: numerical {r['dm']:.4f} 1/mT, leading {-r['s']*r['step']*gauss(0, r['sig']):.4f} 1/mT")
print("every check passed")
```

Printed output:

```
g_e = 2.002319; muB/h = 0.0139962 GHz/mT
nu = 9.5 GHz; B0 = h nu/muB = 678.753 mT
D_cf/h = 1500 GHz; gap to next doublet = 3000 GHz
g_J = 0.85681
MJ=+-1/2: g_par = 0.85681, g_perp = 2.57043
MJ=+-5/2: g_par = 4.28406, g_perp = 0.00000, flat P = 0.23342
g_par^2 = 0.73413, g_perp^2 = 6.60713, D = 5.87301
six-level rel. error of splitting, 60 deg = -1.92e-06
six-level rel. error of splitting, 90 deg = -2.23e-06
B_perp = 264.062 mT; B_par = 792.185 mT
theta = 60 deg: g^2 = 5.13888, g = 2.26691, B_res = 299.418 mT
theta = 60 deg: spin axis tilt = 79.107 deg
theta = 60 deg: g1^2 in plane = 0.94388, normal = 6.60713
theta = 60 deg: <g1^2> = 3.77551, P = 0.77198
theta = 60 deg: S = 0.005845 1/mT, A = 6.60713
half of the crystallites lie within 35.36 mT of B_perp
<g1^2> at g_par = 6.60713, at g_perp = 3.67063
B = 270 mT: g = 2.5139, S = 0.018015 1/mT, A = 17.9354
B = 300 mT: g = 2.2625, S = 0.005772 1/mT, A = 6.5405
B = 400 mT: g = 1.6969, S = 0.001538 1/mT, A = 2.5513
B = 600 mT: g = 1.1313, S = 0.000381 1/mT, A = 1.1894
B = 790 mT: g = 0.8592, S = 0.000159 1/mT, A = 0.8285
step: P(g_par) = 0.14589, S(B_par) = 1.5779e-04 1/mT
step: A(B_par) = 0.82589
C_S = 0.04615 mT^-1/2; C = 44.7357 mT^1/2
numerical exponent of the density at B_perp = -0.50000
y* = 0.7650; K = 1.0211; sigma = 2.0 mT
zero crossing: numerical 265.576 mT, leading 265.592 mT
maximum of A: numerical 32.108, leading 32.302
parallel feature at 792.180 mT
dA/dB there: numerical -0.1654 1/mT, leading -0.1647 1/mT
every check passed
```
